**Piezoelectric charge of straight c-axis dislocations in wurtzite GaN**

The program tests that the polarization $\mathbf P$ around an infinite straight c-axis edge or screw dislocation is nonzero while the bound charge $\rho=-\nabla\cdot\mathbf P$ vanishes outside the core. Here $\mathbf u$ is the displacement, $c_{ij}$ are the stiffnesses, $e_{ij}$ the proper piezoelectric constants and $r$ the distance to the line. It asserts force balance, the Burgers circuits, zero flux of $\mathbf P$, and a circulation $e_{15}c$ for the screw. The wurtzite form of the piezoelectric tensor is recovered by averaging random tensors over the point group. Two controls must show charge and do: a crystal with only a threefold axis, and a line inclined to the c axis, solved in anisotropic elasticity. At 10 nm the output gives polarizations of 0.13 μC/cm² (edge, largest value) and 0.25 μC/cm² (screw). An inclination of 5 degrees produces up to $2.1\times10^{16}$ (edge) and $7.3\times10^{16}$ (screw) elementary charges per cm³. The program also sizes the edge's surface charge, a charged core, the Debye length and the deformation-potential shift, using rough typical GaN values.

## Verification by program

```python
"""
Result under test: an infinite straight dislocation along the c axis (z) of a
6mm (wurtzite) crystal has nonzero piezoelectric polarization P but no bound
charge rho = -div P outside its core, for edge and for screw character.
Symbols: u displacement, b Burgers vector length, c_ij stiffness,
e_ij proper piezoelectric constants, phi electric potential, r distance to line.
Numerical lengths are in nm, polarizations in C/m^2 until they are printed.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import dblquad

x, y, z = X = sp.symbols('x y z', real=True)
b, c11, c12, c13, c33, c44 = sp.symbols('b c11 c12 c13 c33 c44', positive=True)
e31, e33, e15 = sp.symbols('e31 e33 e15', real=True)
AX = range(3)


def voigt(i, j):
    return i if i == j else 6 - i - j


def tensor3(m):
    return [[[m[i][voigt(j, k)] for k in AX] for j in AX] for i in AX]


def wurtzite(p31, p33, p15):
    return tensor3([[0, 0, 0, 0, p15, 0], [0, 0, 0, p15, 0, 0],
                    [p31, p31, p33, 0, 0, 0]])


c66 = (c11 - c12) / 2
STIFF = [[c11, c12, c13, 0, 0, 0], [c12, c11, c13, 0, 0, 0],
         [c13, c13, c33, 0, 0, 0], [0, 0, 0, c44, 0, 0],
         [0, 0, 0, 0, c44, 0], [0, 0, 0, 0, 0, c66]]
PIEZO = wurtzite(e31, e33, e15)


def strain(u):
    return [[(sp.diff(u[i], X[j]) + sp.diff(u[j], X[i])) / 2 for j in AX]
            for i in AX]


def polarization(u):
    s = strain(u)
    return [sum(PIEZO[i][j][k] * s[j][k] for j in AX for k in AX) for i in AX]


def stress(u):
    s = strain(u)
    return [[sum(STIFF[voigt(i, j)][voigt(k, l)] * s[k][l]
                 for k in AX for l in AX) for j in AX] for i in AX]


def div(v):
    return sum(sp.diff(v[i], X[i]) for i in AX)


def is_zero(expr):
    return sp.simplify(expr) == 0


# ---- displacement fields of the two dislocations
nu = c12 / (c11 + c12)          # plane-strain Poisson ratio of the basal plane
r2 = x**2 + y**2
angle = sp.atan(y / x)
u_edge = [b / (2 * sp.pi) * (angle + x * y / (2 * (1 - nu) * r2)),
          -b / (2 * sp.pi) * ((1 - 2 * nu) / (4 * (1 - nu)) * sp.log(r2)
                              + (x**2 - y**2) / (4 * (1 - nu) * r2)),
          sp.Integer(0)]
u_screw = [sp.Integer(0), sp.Integer(0), b * angle / (2 * sp.pi)]
for u in (u_edge, u_screw):
    assert all(is_zero(div(row)) for row in stress(u))      # force balance
    assert is_zero(div(polarization(u)))                    # no bound charge
    assert any(not is_zero(p) for p in polarization(u))     # but P is nonzero

# ---- any displacement that does not depend on z
f, g, h, phi = [sp.Function(n)(x, y) for n in ('f', 'g', 'h', 'phi')]
general = [f, g, h]
lap_h = sp.diff(h, x, 2) + sp.diff(h, y, 2)
lap_phi = sp.diff(phi, x, 2) + sp.diff(phi, y, 2)
assert sp.expand(div(polarization(general)) - e15 * lap_h) == 0
assert sp.expand(div(stress(general)[2]) - c44 * lap_h) == 0
# force of a potential phi(x,y) on the lattice: axial only
field = [-sp.diff(phi, q) for q in X]
pstress = [[-sum(PIEZO[k][i][j] * field[k] for k in AX) for j in AX]
           for i in AX]
force = [sp.expand(div(row)) for row in pstress]
assert force[0] == 0 and force[1] == 0
assert sp.expand(force[2] - e15 * lap_phi) == 0
# spontaneous polarization along z carried by an arbitrary deformation
w3 = [sp.Function(n)(x, y, z) for n in ('w1', 'w2', 'w3')]
carried = [sp.diff(w3[i], z) - (div(w3) if i == 2 else 0) for i in AX]
assert sp.expand(div(carried)) == 0

# ---- rough typical GaN values
a_nm, c_nm = 0.319, 0.519
C11, C12, C13, C33, C44 = 390.0, 145.0, 105.0, 400.0, 105.0     # GPa
E31, E33, E15 = -0.40, 0.70, -0.30                              # C/m^2
eps_r, temperature, defpot = 9.5, 300.0, 8.0                    # -, K, eV
r0, depth, density, tilt = 10.0, 1000.0, 1e17, 5.0   # nm, nm, cm^-3, degree
stiff_values = {c11: C11, c12: C12, c13: C13, c33: C33, c44: C44}

# ---- screw ending at a free c face (crystal at z > 0): added twist
ratio = sp.sqrt(c66 / c44)
twist = b / (2 * sp.pi * ratio) / (sp.sqrt(r2 + (ratio * z)**2) + ratio * z)
u_end = [-y * twist, x * twist, u_screw[2]]
point = {**stiff_values, b: c_nm, e31: E31, e33: E33, e15: E15,
         x: sp.Rational(13, 10), y: sp.Rational(7, 10)}


def value(expr, height):
    return abs(float(sp.N(sp.sympify(expr).subs({**point, z: height}), 25)))


sig_end, pol_end = stress(u_end), polarization(u_end)
assert all(value(div(row), sp.Rational(9, 10)) < 1e-10 for row in sig_end)
assert all(value(sig_end[i][2], 0) < 1e-10 for i in AX)     # free surface
assert value(stress(u_screw)[1][2], 0) > 1e-2               # needed the twist
assert value(div(pol_end), sp.Rational(9, 10)) < 1e-12
assert value(pol_end[2], 0) < 1e-12                         # no surface charge


# ---- numerical derivatives of the displacements
def derivatives(u, burgers):
    u = [sp.sympify(q).subs({**stiff_values, b: burgers}) for q in u]
    g1 = [[sp.cancel(sp.together(sp.diff(q, s))) for s in X] for q in u]
    g2 = [[[sp.diff(q, s) for s in X] for q in row] for row in g1]
    g3 = [[[[sp.diff(q, s) for s in X] for q in row] for row in blk]
          for blk in g2]
    funcs = [sp.lambdify((x, y), q, 'numpy') for q in (g1, g2, g3)]
    return [lambda p, q, fn=fn: np.array(fn(p, q), dtype=float)
            for fn in funcs]


edge, screw = derivatives(u_edge, a_nm), derivatives(u_screw, c_nm)
e_gan = np.array(wurtzite(E31, E33, E15), dtype=float)
angles = np.arange(360) * 2 * np.pi / 360


def pol(e, d, p, q):
    return np.einsum('ijk,jk->i', e, d[0](p, q))


def rho(e, d, p, q):
    return -np.einsum('ijk,jki->', e, d[1](p, q))


def circle_integrals(e, d, x0, radius):
    flux, circ, closure = 0.0, 0.0, np.zeros(3)
    step = 2 * np.pi * radius / len(angles)
    for t in angles:
        n = np.array([np.cos(t), np.sin(t), 0])
        s = np.array([-np.sin(t), np.cos(t), 0])
        p, q = x0 + radius * n[0], radius * n[1]
        P = pol(e, d, p, q)
        flux, circ = flux + P @ n * step, circ + P @ s * step
        closure = closure + d[0](p, q) @ s * step
    return flux, circ, closure


flux_e, circ_e, closure_e = circle_integrals(e_gan, edge, 0.0, r0)
flux_s, circ_s, closure_s = circle_integrals(e_gan, screw, 0.0, r0)
assert np.allclose(closure_e, [a_nm, 0, 0], atol=1e-10)
assert np.allclose(closure_s, [0, 0, c_nm], atol=1e-10)
assert abs(flux_e) < 1e-12 and abs(flux_s) < 1e-12
assert abs(circ_s - E15 * c_nm) < 1e-10

ring = [(r0 * np.cos(t), r0 * np.sin(t)) for t in angles]
trace_max = max(abs(np.trace(edge[0](*p))) for p in ring)
shear = max(np.linalg.norm(screw[0](*p)[2]) for p in ring)
P_edge = max(np.linalg.norm(pol(e_gan, edge, *p)) for p in ring)
P_screw = max(np.linalg.norm(pol(e_gan, screw, *p)) for p in ring)
assert np.isclose(P_edge, abs(E31) * a_nm * (C11 - C12) / C11
                  / (2 * np.pi * r0), rtol=1e-9)
assert pol(e_gan, edge, 0.0, r0)[2] * E31 < 0      # sign above the glide plane
assert np.isclose(P_screw, abs(E15) * c_nm / (2 * np.pi * r0), rtol=1e-9)


# ---- symmetry: average random tensors over the point group
def transform(T, R):
    for axis in range(T.ndim):
        T = np.moveaxis(np.tensordot(R, T, axes=(1, axis)), 0, axis)
    return T


def rotation(axis, t):
    i, j = [(1, 2), (2, 0), (0, 1)][axis]
    R = np.eye(3)
    R[i, i] = R[j, j] = np.cos(t)
    R[i, j], R[j, i] = -np.sin(t), np.sin(t)
    return R


def average(T, fold):
    group = [rotation(2, 2 * np.pi * k / fold) @ m for k in range(fold)
             for m in (np.eye(3), np.diag([-1.0, 1.0, 1.0]))]
    return sum(transform(T, R) for R in group) / len(group)


rng = np.random.default_rng(4)
T3 = rng.normal(size=(3, 3, 3))
T3 = average(T3 + T3.transpose(0, 2, 1), 6)
assert np.allclose(T3, np.array(wurtzite(T3[2, 0, 0], T3[2, 2, 2],
                                         T3[0, 0, 2]), dtype=float))
T5 = average(rng.normal(size=(3,) * 5), 6)
for d in (edge, screw):                     # second-order response to strain
    s = d[0](1.3, 0.7)
    s = (s + s.T) / 2
    P2 = np.einsum('ijklm,jk,lm->i', T5, s, s)
    assert np.allclose(P2[:2], 0, atol=1e-14) and abs(P2[2]) > 1e-6
F_any = rng.normal(size=(3,) * 4)
F_any = F_any + F_any.transpose(0, 1, 3, 2)
F_hex = average(F_any, 6)
for d in (edge, screw):                     # response to strain gradients
    d3 = d[2](1.3, 0.7)
    assert abs(np.einsum('ijkl,klij->', F_hex, d3)) < 1e-12
    assert abs(np.einsum('ijkl,klij->', F_any, d3)) > 1e-4

# ---- control: threefold axis only, extra constant e22 set equal to |e15|
e22 = abs(E15)
e_three = np.array(tensor3([[0, 0, 0, 0, 0, -e22], [-e22, e22, 0, 0, 0, 0],
                            [0] * 6]), dtype=float)
assert np.allclose(average(e_three, 3), e_three)
assert np.allclose(average(e_three, 6), 0)
to_cm3 = 1e9 / const.e * 1e-6               # C/m^2/nm -> elementary charges/cm^3


def rho_max(e, d):
    return max(abs(rho(e, d, *p)) for p in ring) * to_cm3


rho_three = rho_max(e_three, edge)
rho_straight = max(rho_max(e_gan, edge), rho_max(e_gan, screw))
assert rho_straight < 1e-9 * rho_three

# ---- control: line inclined to the c axis, full anisotropic elasticity
C_num = np.array([[[[float(sp.sympify(STIFF[voigt(i, j)][voigt(k, l)])
                           .subs(stiff_values)) for l in AX] for k in AX]
                   for j in AX] for i in AX]) / 100.0   # scale drops out of u
b_edge, b_screw = np.array([a_nm, 0, 0]), np.array([0, 0, c_nm])


def inclined(burgers, axis, degrees):
    """Piezo tensor and displacement derivatives in axes fixed to the line.
    w = (displacement, stress function) obeys dw/dy = N dw/dx, solved by
    dw/dx = (x + y N)^-1 g; g follows from the Burgers circuit."""
    R = rotation(axis, np.radians(degrees))
    C = transform(C_num, R)
    Q, S, T = C[:, 0, :, 0], C[:, 0, :, 1], C[:, 1, :, 1]
    Ti = np.linalg.inv(T)
    N = np.block([[-Ti @ S.T, Ti], [S @ Ti @ S.T - Q, -S @ Ti]])
    one = np.eye(6)
    M = sum((np.cos(t) * N - np.sin(t) * one)
            @ np.linalg.inv(np.cos(t) * one + np.sin(t) * N)
            for t in angles) * 2 * np.pi / len(angles)
    amp = np.linalg.solve(M, np.concatenate([R @ burgers, np.zeros(3)]))

    def gradient(p, q):
        wx = np.linalg.solve(p * one + q * N, amp)
        return np.column_stack([wx[:3], (N @ wx)[:3], np.zeros(3)])

    def hessian(p, q):
        K = p * one + q * N
        wxx = -np.linalg.solve(K, np.linalg.solve(K, amp))
        wxy = N @ wxx
        H = np.zeros((3, 3, 3))
        H[:, 0, 0], H[:, 1, 1] = wxx[:3], (N @ wxy)[:3]
        H[:, 0, 1] = H[:, 1, 0] = wxy[:3]
        return H

    return transform(e_gan, R), [gradient, hessian]


def tilted(burgers, degrees):
    return max(rho_max(*inclined(burgers, axis, degrees)) for axis in (0, 1))


for burgers, d in ((b_edge, edge), (b_screw, screw)):   # solver at zero angle
    d0 = inclined(burgers, 0, 0.0)[1]
    for order in (0, 1):
        assert np.allclose(d0[order](1.3, 0.7), d[order](1.3, 0.7), atol=1e-9)

e_eff = E31 - E15 * C13 / C44


def small_angle(degrees):
    return abs(e_eff) * np.radians(degrees) * trace_max / r0 * to_cm3


assert abs(tilted(b_edge, 0.1) / small_angle(0.1) - 1) < 1e-3
assert abs(tilted(b_screw, 0.1) / tilted(b_screw, 0.2) - 0.25) < 1e-3
tilt_edge, tilt_screw = tilted(b_edge, tilt), tilted(b_screw, tilt)
assert tilt_edge > 1e6 * rho_straight and tilt_screw > 1e6 * rho_straight

# Gauss check of the charge density on a disk that does not contain the line
nodes, weights = np.polynomial.legendre.leggauss(12)
R_disk = 3.0
for e_test, d_test in ((e_three, edge), inclined(b_edge, 0, tilt)):
    outward = circle_integrals(e_test, d_test, r0, R_disk)[0]
    inside = 0.0
    for node, weight in zip(nodes, weights):
        s = R_disk * (node + 1) / 2
        inside += weight * R_disk / 2 * s * 2 * np.pi * np.mean(
            [rho(e_test, d_test, r0 + s * np.cos(t), s * np.sin(t))
             for t in angles[::5]])
    assert abs(inside) > 1e-6 and abs(outward + inside) < 1e-10
assert abs(circle_integrals(e_gan, edge, r0, R_disk)[0]) < 1e-12

# ---- surface charge A sin(angle)/r of the edge, seen on the line at depth d
A_edge = P_edge * r0 * 1e-9                                     # C/m
kernel = dblquad(lambda s, t: np.sin(t)**2 * s / (s * s + 1)**1.5,
                 0, 2 * np.pi, 0, np.inf)[0]
E_surface = (A_edge * kernel / (depth * 1e-9) / (4 * np.pi * const.epsilon_0)
             * 2 / (1 + eps_r))
assert np.isclose(E_surface, A_edge / (2 * const.epsilon_0 * (1 + eps_r)
                                       * depth * 1e-9), rtol=1e-6)

# ---- other effects left out of the model
kappa = eps_r * const.epsilon_0
line_charge = const.e / (c_nm * 1e-9)
E_core = line_charge / (2 * np.pi * kappa * r0 * 1e-9)
kT = const.k * temperature / const.e
debye = np.sqrt(kappa * kT / (const.e * density * 1e6)) * 1e9
coupling = E15**2 / (kappa * C44 * 1e9)
MV = 1e-8                                                       # V/m -> MV/cm

print("Rough typical GaN inputs")
print(f"edge Burgers vector a = {a_nm:.3f} nm")
print(f"screw Burgers vector c = {c_nm:.3f} nm")
print(f"c11, c12, c44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"c13, c33 (matter only for inclined lines) = {C13:.0f}, {C33:.0f} GPa")
print(f"e31, e33, e15 = {100*E31:.0f}, {100*E33:.0f}, {100*E15:.0f} uC/cm2")
print(f"relative permittivity = {eps_r:.1f}")
print(f"temperature = {temperature:.0f} K")
print(f"distance from the line r = {r0:.0f} nm")
print("Strain and polarization at r")
print(f"(c11-c12)/c11 = {(C11-C12)/C11:.3f}")
print(f"edge: largest area strain = {100*trace_max:.3f} percent")
print(f"screw: engineering shear strain = {100*shear:.3f} percent")
print(f"edge: largest |P_z| = {100*P_edge:.3f} uC/cm2")
print(f"screw: |P_theta| = {100*P_screw:.3f} uC/cm2")
print(f"screw: circulation of P = {100*circ_s:.2f} uC/cm2 nm")
print(f"screw: e15*c = {100*E15*c_nm:.2f} uC/cm2 nm")
print(f"edge, screw: flux of P below 1e-10 uC/cm2 nm: "
      f"{max(abs(flux_e), abs(flux_s))*100 < 1e-10}")
print(f"bound charge, straight c-axis lines, below 1e9 cm^-3: "
      f"{rho_straight < 1e9}")
print("Field wrongly inferred from P/(eps0 eps_r)")
print(f"edge = {P_edge/kappa*MV:.3f} MV/cm")
print(f"screw = {P_screw/kappa*MV:.3f} MV/cm")
print("Controls and neglected effects at r")
print(f"threefold crystal, e22 = {100*e22:.0f} uC/cm2, edge: "
      f"max |rho|/e = {rho_three:.2e} cm^-3")
print(f"inclined edge: e31 - e15*c13/c44 = {100*e_eff:.1f} uC/cm2")
print(f"edge inclined by {tilt:.0f} degrees, small-angle formula: "
      f"max |rho|/e = {small_angle(tilt):.2e} cm^-3")
print(f"edge inclined by {tilt:.0f} degrees, full elasticity: "
      f"max |rho|/e = {tilt_edge:.2e} cm^-3")
print(f"screw inclined by {tilt:.0f} degrees, full elasticity: "
      f"max |rho|/e = {tilt_screw:.2e} cm^-3")
print(f"edge surface charge: field at depth {depth:.0f} nm = "
      f"{E_surface*MV:.2e} MV/cm")
print(f"core charge of one e per c: unscreened field = {E_core*MV:.3f} MV/cm")
print(f"Debye length at {density:.0e} cm^-3 = {debye:.1f} nm")
print(f"deformation potential (rough size) = {defpot:.0f} eV")
print(f"edge: largest band shift = {defpot*trace_max:.4f} eV")
print(f"kT = {kT:.4f} eV")
print(f"coupling factor e15^2/(kappa c44) = {coupling:.4f}")
print("tests ok")
```

Printed output:

```
Rough typical GaN inputs
edge Burgers vector a = 0.319 nm
screw Burgers vector c = 0.519 nm
c11, c12, c44 = 390, 145, 105 GPa
c13, c33 (matter only for inclined lines) = 105, 400 GPa
e31, e33, e15 = -40, 70, -30 uC/cm2
relative permittivity = 9.5
temperature = 300 K
distance from the line r = 10 nm
Strain and polarization at r
(c11-c12)/c11 = 0.628
edge: largest area strain = 0.319 percent
screw: engineering shear strain = 0.826 percent
edge: largest |P_z| = 0.128 uC/cm2
screw: |P_theta| = 0.248 uC/cm2
screw: circulation of P = -15.57 uC/cm2 nm
screw: e15*c = -15.57 uC/cm2 nm
edge, screw: flux of P below 1e-10 uC/cm2 nm: True
bound charge, straight c-axis lines, below 1e9 cm^-3: True
Field wrongly inferred from P/(eps0 eps_r)
edge = 0.152 MV/cm
screw = 0.295 MV/cm
Controls and neglected effects at r
threefold crystal, e22 = 30 uC/cm2, edge: max |rho|/e = 3.91e+18 cm^-3
inclined edge: e31 - e15*c13/c44 = -10.0 uC/cm2
edge inclined by 5 degrees, small-angle formula: max |rho|/e = 1.74e+16 cm^-3
edge inclined by 5 degrees, full elasticity: max |rho|/e = 2.09e+16 cm^-3
screw inclined by 5 degrees, full elasticity: max |rho|/e = 7.26e+16 cm^-3
edge surface charge: field at depth 1000 nm = 6.86e-04 MV/cm
core charge of one e per c: unscreened field = 0.584 MV/cm
Debye length at 1e+17 cm^-3 = 11.7 nm
deformation potential (rough size) = 8 eV
edge: largest band shift = 0.0255 eV
kT = 0.0259 eV
coupling factor e15^2/(kappa c44) = 0.0102
tests ok
```
